\section*{Al on sapphire: what does the steady-state reading give?}

\textbf{Problem.} A pump beam heats an Al film on sapphire, and a coaxial probe reads the surface temperature. The data are:
\begin{itemize}
\item absorbed power amplitude $A=$ 10 mW; $1/e^2$ intensity radii $w_0=$ 12 µm (pump) and $w_1=$ 9 µm (probe);
\item film thickness $h=$ 80 nm, assumed film conductivity $k_f=$ 200 W/(m K), assumed interface conductance $g=$ 10⁸ W/(m$^2$ K);
\item sapphire conductivity $k=$ 30 W/(m K) at 300 K (compiled value, Toher 2017), taken as isotropic, and assumed volumetric heat capacity $c=$ 3 J/(cm$^3$ K).
\end{itemize}
I want (a) the steady-state amplitude for bare sapphire and for the coated sample, (b) the conductivity I would infer by ignoring the film, and (c) the bare-sapphire response at 200 Hz and 10 MHz.

\textbf{Premises.} Conduction is linear, heat enters at the top surface, and no heat leaves through that surface. The sapphire is a half-space. Oscillating quantities vary as $e^{i\omega t}$, and $z$ points into the sample.

\textbf{Solution.} I start with the beams. The pump flux is $(2A/\pi w_0^2)\,e^{-2r^2/w_0^2}$. Its Hankel transform, $\int_0^\infty(\cdot)\,J_0(qr)\,r\,dr$, is $(A/2\pi)\,e^{-q^2w_0^2/8}$. Let $G(q,\omega)$ be the ratio of transformed surface temperature to transformed surface flux. Averaging the temperature over the normalised probe profile multiplies each $q$ component by $e^{-q^2w_1^2/8}$, so
\begin{equation}
H(\omega)=\frac{A}{2\pi}\int_0^\infty q\,G(q,\omega)\,e^{-q^2W^2/8}\,dq,\qquad W^2=w_0^2+w_1^2 .
\end{equation}
Here $W=$ 15.0 µm.

Next I need $G$. In a layer of conductivity $k_j$, heat capacity $c_j$ and thickness $h_j$, the transformed temperature obeys $\theta''=\lambda_j^2\theta$ with $\lambda_j^2=q^2+i\omega c_j/k_j$, and the flux is $\phi=-k_j\theta'$. Integrating from top to bottom gives
\begin{equation}
\begin{pmatrix}\theta\\ \phi\end{pmatrix}_{\rm bottom}=
\begin{pmatrix}\cosh\lambda_jh_j&-\dfrac{\sinh\lambda_jh_j}{k_j\lambda_j}\\[2mm]-k_j\lambda_j\sinh\lambda_jh_j&\cosh\lambda_jh_j\end{pmatrix}
\begin{pmatrix}\theta\\ \phi\end{pmatrix}_{\rm top}.
\end{equation}
The interface matrix is $\begin{pmatrix}1&-1/g\\0&1\end{pmatrix}$. I multiply the matrices, top layer rightmost, into $M$. Zero flux at the base then requires $M_{21}\theta+M_{22}\phi=0$ at the surface, hence $G=-M_{22}/M_{21}$. I let the sapphire thickness go to infinity at fixed $q>0$. With $\lambda$ for sapphire and $\lambda_f$ for the film,
\begin{equation}
G=\frac{Z+\tanh(\lambda_fh)/(k_f\lambda_f)}{1+Zk_f\lambda_f\tanh(\lambda_fh)},\qquad Z=\frac1g+\frac1{k\lambda}.
\end{equation}

\textbf{(a) Steady state.} For bare sapphire $G=1/(k\lambda)$, which tends to $1/(kq)$ as $\omega\to0$. The remaining Gaussian integral is $\sqrt{2\pi}/W$, so
\begin{equation}
H_0=\frac{A}{k\sqrt{2\pi(w_0^2+w_1^2)}}
=\frac{10\ \mathrm{mW}}{(30\ \mathrm{W/(m\,K)})\sqrt{2\pi}\,(15.0\ \mu\mathrm m)}
=8.87\ \mathrm K .
\end{equation}
For the coated sample I set $\lambda=\lambda_f=q$ and $x=qW$:
\begin{equation}
H_s=\frac{A}{2\pi kW}\int_0^\infty
\frac{1+\beta x+\tanh(\delta x)/\kappa}{1+(1+\beta x)\,\kappa\tanh(\delta x)}\,e^{-x^2/8}\,dx,
\end{equation}
with $\beta=k/(gW)$, $\delta=h/W$ and $\kappa=k_f/k$. Numerical integration gives $H_s=$ 8.65 K, a drop of 0.214 K.

The sign made me check. To first order in $h$ and $1/g$,
\begin{equation}
H_s-H_0\simeq\frac{2A}{\pi W^2}\left(\frac1g+\frac h{k_f}-\frac{k_fh}{k^2}\right).
\end{equation}
The prefactor is 28.3 W/mm$^2$. The three terms have magnitudes 0.0100, 4.00 × 10⁻⁴ and 0.0178 mm$^2$ K/W. Lateral spreading in the film outweighs the two series resistances, and the estimated drop is 0.209 K.

\textbf{(b) Inferred conductivity.} Putting $H_s$ into the bare-sapphire formula gives
\begin{equation}
k_{\rm app}=\frac{A}{\sqrt{2\pi}\,W H_s}=30.7\ \mathrm{W/(m\,K)},
\end{equation}
which is 2.47 percent above the input. This bias belongs to the assumed $k_f$ and $g$.

\textbf{(c) Modulated heating, bare sapphire.} With $G=1/(k\lambda)$, I substitute $u^2=q^2+i\omega c/k$, so that $q\,dq=u\,du$:
\begin{equation}
H(\omega)=H_0\,e^{s^2}\operatorname{erfc}(s),\qquad s=W\sqrt{\frac{i\omega c}{8k}} .
\end{equation}
As $s\to0$ this returns $H_0$. At 200 Hz, $|s|=$ 0.0594, the amplitude is 8.45 K and the phase is $-$2.65$^\circ$. The amplitude is 4.63 percent below $H_0$.

For $|s|\gg1$, $e^{s^2}\operatorname{erfc}(s)\to1/(s\sqrt\pi)$ and
\begin{equation}
H(\omega)\to\frac{2A}{\pi(w_0^2+w_1^2)\sqrt{i\omega kc}},
\end{equation}
with phase $-45^\circ$. At 10 MHz, $|s|=$ 13.3. The limiting formula gives an amplitude of 0.376 K; the full expression gives 0.376 K and phase $-$44.8$^\circ$.